# Apparent narrowing in n+ Ge: a sign I got wrong

**Premises.** The n+ Ge has $N_d=$ 3 × 10¹⁹ cm$^{-3}$ at 300 K. Donors are fully ionised and the region is quasi-neutral, so $n_0=N_d$. Both bands are parabolic, heavy doping shifts their edges rigidly, and holes are non-degenerate. The unnarrowed gap is $E_g=$ 0.66 eV (compiled value, Wing 2021).

My model assumes band densities of states $N_c=$ 10¹⁹ cm$^{-3}$ and $N_v=$ 5 × 10¹⁸ cm$^{-3}$. It also assumes a true narrowing $\Delta E_g=A\ln(N_d/N_{\rm ref})$ with $A=$ 15 meV and $N_{\rm ref}=$ 5 × 10¹⁷ cm$^{-3}$, which gives $\Delta E_g=$ 61.4 meV. The numbers below belong to this model.

**Conventions.** $\eta=(E_F-E_c)/kT$ is measured from the shifted edge $E_c$, $q>0$, and

$$F_{1/2}(\eta)=\frac{2}{\sqrt\pi}\int_0^\infty\frac{\sqrt t\,dt}{1+e^{t-\eta}},\qquad n_0=N_cF_{1/2}(\eta).$$

The reference product is $n_i^2=N_cN_v e^{-E_g/kT}$. The apparent narrowing is defined by $n_0p_0=n_{ie}^2=n_i^2e^{\Delta E_g^{\rm app}/kT}$.

## Wrong attempt

*This section ends in a wrong answer.*

Solving $F_{1/2}(\eta)=N_d/N_c$ gives $\eta=$ 2.12. The degeneracy correction has magnitude

$$D=kT\ln\frac{e^{\eta}}{F_{1/2}(\eta)},$$

here 26.4 meV. I argued that narrowing and degeneracy both come from heavy doping, so both raise the $np$ product:

$$\Delta E_g^{\rm app}=\Delta E_g+D\qquad\text{(wrong)}.$$

This gave 87.8 meV and $p_0=$ 4.06 × 10⁸ cm$^{-3}$.

## The symptom

I switched the true narrowing off. With $\Delta E_g=0$ the wrong formula puts $p_0$ at 2.77 times $n_i^2/N_d$. Counting holes directly gives

$$p_0=N_ve^{-E_g/kT-\eta}=\frac{n_i^2}{N_d}\,F_{1/2}(\eta)e^{-\eta},$$

which is 0.361 times $n_i^2/N_d$. One result lies above the Boltzmann value and the other below it.

The direct count must lie below. Since $1/(1+e^{t-\eta})<e^{\eta-t}$, the integral obeys $F_{1/2}(\eta)<e^\eta$ at every finite $\eta$. Hence $D>0$, and the Fermi level lies higher than Boltzmann statistics would put it at the same $n_0$. A higher Fermi level leaves fewer holes.

## The faulty line

The fault is "both raise the $np$ product". Narrowing brings $E_v$ closer to $E_F$ at fixed $\eta$ and raises $p_0$. Band filling moves $E_F$ away from $E_v$ and lowers it. The two terms have opposite signs.

## Mended derivation

The distance from the valence edge to the Fermi level is $E_F-E_v=E_g-\Delta E_g+\eta kT$, so

$$p_0=N_v\exp\!\left(-\frac{E_g-\Delta E_g}{kT}-\eta\right).$$

Multiplying by $n_0=N_cF_{1/2}(\eta)$ gives

$$\boxed{\Delta E_g^{\rm app}=\Delta E_g+kT\ln\!\left[F_{1/2}(\eta)e^{-\eta}\right]=\Delta E_g-D}$$

**Field.** Let $x$ point from the junction into the n+ region. The effective field on holes is $\mathcal E=(1/q)\,dE_v/dx$, and

$$J_p=q\mu_pp\,\mathcal E-qD_p\frac{dp}{dx},\qquad D_p=\frac{kT}{q}\mu_p.$$

Setting $J_p=0$ in equilibrium gives

$$\mathcal E=\frac{kT}{q}\frac{d\ln p_0}{dx}=\frac{kT}{q}\frac{d}{dx}\ln\frac{n_{ie}^2}{N_d}.$$

With $dF_{1/2}/d\eta=F_{-1/2}$ this becomes

$$\mathcal E=\frac1q\left[A-kT\,\frac{F_{1/2}(\eta)}{F_{-1/2}(\eta)}\right]\frac{d\ln N_d}{dx}.$$

**Current.** In low injection $n=n_0$, and I take $\mathcal E$ as unchanged by bias. Then

$$J_p=-qD_pp_0\frac{d}{dx}\!\left(\frac p{p_0}\right).$$

With quasi-Fermi levels flat across the depletion region, their separation at its edge is $qV$, so $p/p_0=e^{qV/kT}$ there. For a uniform layer of thickness $W$ without recombination, with $p=p_0$ at the far contact, integration gives

$$J_p=\frac{qD_pp_0}{W}\left(e^{qV/kT}-1\right).$$

## Size of the error

The wrong sign shifts $\Delta E_g^{\rm app}$ by $2D$. It therefore multiplies $p_0$, and the hole current of the uniform layer at given $V$, $D_p$ and $W$, by

$$e^{2D/kT}=\left[\frac{e^\eta}{F_{1/2}(\eta)}\right]^2,$$

which is 7.69 here.

For the field I take a graded layer at the point where $N_d$ has the value above, with an assumed $d\ln N_d/dx=1/\ell$ and $\ell=$ 50 nm. The wrong product gives

$$\mathcal E_{\rm wrong}=\frac1{q\ell}\left[A+kT\,\frac{F_{1/2}(\eta)}{F_{-1/2}(\eta)}-2kT\right].$$

| Quantity | Mended | Wrong |
|---|---:|---:|
| $\Delta E_g^{\rm app}$ (meV) | 35.1 | 87.8 |
| $p_0$ (cm$^{-3}$) | 5.29 × 10⁷ | 4.06 × 10⁸ |
| $\mathcal E$ (kV/cm) | −7.25 | 2.91 |

The field even changes sign. The mended one pushes holes back towards the junction, while the wrong one pulls them deeper into the n+ region.